**Equal electrostatic and van der Waals pressures in a metal gap**

The program tests the result $V_*=\sqrt{A/(3\pi\varepsilon_0d)}$, where $V_*$ is the potential difference at equal pressure, $A$ the Hamaker constant, $d$ the gap and $\varepsilon_0$ the vacuum permittivity. It asserts the electrostatic pressure against summed Coulomb fields, and the coupled plasmon frequencies against a boundary-matching eigenproblem. It also asserts that the derivative of the plasmon zero-point energy agrees with $A/(6\pi d^3)$, and that a root search on the independently computed pressures reproduces $V_*$ at three gaps. Further assertions cover two limits of the Lifshitz pressure, the screening formula, the pairwise sum for slabs, and the electric force between finite lines. For $A=4\times10^{-19}$ J and $d=10$ nm, the output gives 0.69 V and 21.2 kPa for each pressure. Retardation in the one-resonance model lowers the voltage to 0.63 V. For one isolated pair of lines 10 nm wide and 30 nm high, the nonretarded estimate is 0.51 V, with the van der Waals part taken from a pairwise sum. Such a sum overstates the loss of force from the finite line width of a metal, so the second digit is uncertain.

## Numerical verification

```python
"""Equal electrostatic and nonretarded van der Waals pressures in a metal gap.

Result under test: eps0 V^2/(2 d^2) = A/(6 pi d^3) at V = sqrt(A/(3 pi eps0 d)).
d: gap, V: potential difference across it, A: Hamaker constant.
The metal behind A is modelled by one plasma resonance; hbar*omega_s is its
surface plasmon energy and hbar*omega_p = sqrt(2)*hbar*omega_s.
Lengths are in nm and energies in eV unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eig, solve_banded
from scipy.optimize import brentq
from scipy.sparse import diags, kron
from scipy.sparse.linalg import spsolve

eps0, e = const.epsilon_0, const.e
hbar_c = const.hbar * const.c / e * 1e9          # eV nm
to_pascal = e * 1e27                             # eV/nm^3 -> Pa

# Inputs
hamaker_J = 4e-19
gap = 10.0
line_width, line_height = 10.0, 30.0
temperature = 373.0
damping = 0.05                                   # eV, rough electron damping
density = 8.5e28                                 # 1/m^3, rough, copper
work_function = 4.5                              # eV, rough
contact = 0.1                                    # V, trial contact potential
hamaker = hamaker_J / e


def gauss(n, a, b):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


# Derived formulas
def p_electric(v, d):
    return eps0 * v**2 / (2 * (d * 1e-9)**2)


def p_vdw(d):
    return hamaker_J / (6 * np.pi * (d * 1e-9)**3)


def v_equal(d):
    return np.sqrt(hamaker_J / (3 * np.pi * eps0 * d * 1e-9))


v_star = v_equal(gap)


# Electrostatic pressure from the summed Coulomb fields of charged rings
def sheet_field(z):
    """Field at height z (nm) of a sheet with 1 C/m^2, in V/m."""
    ring = lambda r: 2 * np.pi * r * z / (r * r + z * z)**1.5
    return quad(ring, 0, np.inf)[0] / (4 * np.pi * eps0)


def coulomb_pressure_per_v2(d):
    z, w = gauss(6, 0, d)
    volts = sum(wi * 1e-9 * (sheet_field(zi) + sheet_field(d - zi))
                for zi, wi in zip(z, w))
    return sheet_field(d) / volts**2


coulomb_unit = coulomb_pressure_per_v2(gap)
assert abs(coulomb_unit / p_electric(1.0, gap) - 1) < 1e-6

# Coupled surface plasmons from matching potential and eps*dphi/dx
for q in (0.3, 1.0, 2.5):
    up, down = np.exp(q), np.exp(-q)
    m0 = np.array([[1, -1, -1, 0], [0, 1, -1, 0],
                   [0, up, down, -1], [0, up, -down, 0]], float)
    m1 = np.zeros((4, 4))
    m1[1, 0], m1[3, 3] = 1, -1
    inverse_eps = eig(m1, m0)[0].real
    inverse_eps = inverse_eps[np.argsort(-abs(inverse_eps))[:2]]
    omega2 = np.sort(1 / (1 - 1 / inverse_eps))  # (omega/omega_p)^2
    assert np.allclose(omega2, [(1 - down) / 2, (1 + down) / 2], atol=1e-9)


# Hamaker constant on the imaginary frequency axis
def li3(x):
    total, power = np.zeros_like(x), np.ones_like(x)
    for s in range(1, 2001):
        power = power * x
        total += power / s**3
    return total


u, wu = gauss(300, 0, 1)
y = u / (1 - u)
a_ratio = 3 / (4 * np.pi) * np.sum(wu / (1 - u)**2 * li3(1 / (1 + y * y)**2))
omega_s = hamaker / a_ratio
omega_p = np.sqrt(2) * omega_s


# Van der Waals pressure from the zero-point energy of the real modes
def mode_energy(d):
    def shift(k):
        x = np.exp(-k * d)
        return k * (np.sqrt(1 + x) + np.sqrt(-np.expm1(-k * d)) - 2)
    return omega_s / (4 * np.pi) * quad(shift, 0, 40 / d, epsabs=1e-13,
                                        epsrel=1e-11, limit=300)[0]


def mode_pressure(d):
    h = 0.01 * d
    return (mode_energy(d + h) - mode_energy(d - h)) / (2 * h) * to_pascal


for d in (5.0, gap, 20.0):                       # 1% step: error about 2e-4
    assert abs(mode_pressure(d) / p_vdw(d) - 1) < 1e-3
mode_integral = -mode_energy(gap) * 12 * np.pi * gap**2 / omega_s
assert abs(mode_integral / a_ratio - 1) < 1e-4

# Crossing found from the two independent pressures
for d in (5.0, gap, 20.0):
    unit, pull = coulomb_pressure_per_v2(d), mode_pressure(d)
    root = brentq(lambda v: unit * v * v - pull, 0.01, 5)
    assert abs(root / v_equal(d) - 1) < 1e-3
    if d == gap:
        v_root = root
assert abs(v_star - 0.69) < 0.005


# Retardation: Lifshitz pressure at zero temperature
def lifshitz(d, wp, hc):
    s, ws = gauss(240, 0, 1)
    energy = (10 * y)[:, None]
    w_energy = (10 * wu / (1 - u)**2)[:, None]
    kappa = energy / hc + (60 * s**2 / (2 * d))[None, :]
    w_kappa = (120 * s * ws / (2 * d))[None, :]
    inside = np.sqrt(kappa**2 + (wp / hc)**2)
    eps = 1 + (wp / energy)**2
    total = 0
    for r in ((eps * kappa - inside) / (eps * kappa + inside),
              (kappa - inside) / (kappa + inside)):
        loop = r * r * np.exp(-2 * kappa * d)
        total = total + loop / (1 - loop)
    integral = np.sum(w_energy * w_kappa * kappa**2 * total)
    return integral / (2 * np.pi**2) * to_pascal


mirror = np.pi**2 * hbar_c / (240 * gap**4) * to_pascal
assert abs(lifshitz(gap, omega_p, hbar_c * 1e4) / p_vdw(gap) - 1) < 2e-3
assert abs(lifshitz(gap, 1e7, hbar_c) / mirror - 1) < 2e-3
p_retarded = lifshitz(gap, omega_p, hbar_c)
retarded_ratio = p_retarded / p_vdw(gap)

# Temperature and damping: Matsubara sum for a lossy metal
kt = const.k * temperature / e
xi = 2 * np.pi * kt * np.arange(3001)
weight = np.ones_like(xi)
weight[0] = 0.5
delta = omega_s**2 / (omega_s**2 + xi * (xi + damping))
thermal_ratio = 1.5 * kt * np.sum(weight * li3(delta**2)) / hamaker

# Field penetration: Thomas-Fermi electrons behind a hard wall, tested on a grid.
# Electron spill-out, left out here, puts the induced charge outside the edge
# of the positive background in jellium and lowers the voltage instead.
fermi_J = const.hbar**2 * (3 * np.pi**2 * density)**(2 / 3) / (2 * const.m_e)
screening = np.sqrt(2 * eps0 * fermi_J / (3 * density * e**2)) * 1e9
step = 0.001
x = step * np.arange(1, int(round((gap / 2 + 1) / step)))
metal = np.where(x > gap / 2 + step / 4, 1.0, 0.0)
metal[np.argmin(abs(x - gap / 2))] = 0.5
source = metal * (step / screening)**2
bands = np.vstack([-np.ones_like(x), 2 + source, -np.ones_like(x)])
rhs = 0.5 * source
rhs[-1] += 0.5
grid_field = solve_banded((1, 1), bands, rhs)[0] / step
assert abs(grid_field * (gap + 2 * screening) - 1) < 5e-4
v_screened = v_star * (gap + 2 * screening) / gap


# Finite lines, van der Waals: pairwise sum over two rectangles
def pair_ratio(d, width, height):
    """Force per facing area divided by A/(6 pi d^3)."""
    total = 0.0
    for a, b in ((0, width), (width, 2 * width)):
        for ui, wi in zip(*gauss(60, a, b)):
            rho = d + ui
            t, wt = gauss(60, 0, np.arctan(height / rho))
            inner = (height * np.cos(t)**5
                     - rho * np.sin(t) * np.cos(t)**4)
            count = min(ui, 2 * width - ui)
            total += wi * count * 10 / rho**5 * np.sum(wt * inner)
    return 3 / (8 * np.pi) * total / height * 6 * np.pi * d**3


slab = 1 - 2 * (gap / (gap + line_width))**3 \
    + (gap / (gap + 2 * line_width))**3
assert abs(pair_ratio(gap, line_width, 1e6) / slab - 1) < 1e-4
assert abs(pair_ratio(gap, 300.0, 1e7) - 1) < 1e-3
vdw_lines = pair_ratio(gap, line_width, line_height)


# Finite lines, electrostatic: Laplace equation in one quadrant
def solve_lines(d, cell=0.5, box=100.0):
    """Return capacitance/(eps0 length) and midplane integral of E^2 at 1 V."""
    n = int(round(box / cell)) + 1
    main = np.full(n, 2.0)
    main[[0, -1]] = 1
    stiff = diags([-np.ones(n - 1), main, -np.ones(n - 1)], [-1, 0, 1])
    mass = diags([main / 2], [0])
    matrix = (kron(stiff, mass) + kron(mass, stiff)).tocsr()
    axis = cell * np.arange(n)
    px, py = np.meshgrid(axis, axis, indexing="ij")
    line = ((px >= d / 2) & (px <= d / 2 + line_width)
            & (py <= line_height / 2))
    fixed = (line | (px == 0) | (px == box) | (py == box)).ravel()
    phi = np.where(line.ravel(), 0.5, 0.0)
    free = ~fixed
    phi[free] = spsolve(matrix[free][:, free].tocsc(),
                        -(matrix @ phi)[free])
    field2 = (phi.reshape(n, n)[1] / cell)**2
    midplane = 2 * cell * (field2.sum() - 0.5 * (field2[0] + field2[-1]))
    return 4 * phi @ (matrix @ phi), midplane


electric_lines = solve_lines(gap)[1] * gap**2 / line_height
cap_ratio = (solve_lines(8.0)[0] - solve_lines(12.0)[0]) \
    / (line_height * (1 / 8.0 - 1 / 12.0))
# 3%: finite gap change and grid error at the line corners
assert abs(cap_ratio / electric_lines - 1) < 0.03
v_lines = v_star * np.sqrt(vdw_lines / electric_lines)

# Tunnelling through the tilted vacuum barrier
decay = lambda s: np.sqrt(2 * const.m_e * e * (work_function - v_star * s))
wkb = 2 * gap * 1e-9 / const.hbar * quad(decay, 0, 1)[0]

print(f"Hamaker constant: {hamaker_J:.1e} J = {hamaker:.3f} eV")
print(f"Gap: {gap:.1f} nm")
print(f"Equal-pressure voltage, formula: {v_star:.4f} V")
print(f"Equal-pressure voltage, root search: {v_root:.4f} V")
print(f"V squared at equality: {v_star**2:.4f} V^2")
print(f"Electrostatic pressure there: {p_electric(v_star, gap)/1e3:.2f} kPa")
print(f"Van der Waals pressure: {p_vdw(gap)/1e3:.2f} kPa")
print(f"Sum of both pressures: "
      f"{(p_electric(v_star, gap) + p_vdw(gap))/1e3:.2f} kPa")
print(f"Field in the gap: {v_star/(gap*1e-7)/1e6:.3f} MV/cm")
for d in (5.0, 20.0):
    print(f"Equal-pressure voltage at {d:.0f} nm: {v_equal(d):.3f} V")
for v in (0.35, 1.0):
    print(f"Electrostatic pressure at {v:.2f} V, 10 nm: "
          f"{p_electric(v, gap)/1e3:.2f} kPa")
print(f"A/(hbar omega_s), imaginary axis: {a_ratio:.5f}")
print(f"A/(hbar omega_s), mode sum: {mode_integral:.5f}")
print(f"Effective surface plasmon energy: {omega_s:.2f} eV")
print(f"Effective bulk plasmon energy: {omega_p:.2f} eV")
print(f"Retarded pressure, model metal: {p_retarded/1e3:.2f} kPa")
print(f"Retarded/nonretarded pressure: {retarded_ratio:.3f}")
print(f"Equal-pressure voltage, retarded: "
      f"{v_star*np.sqrt(retarded_ratio):.3f} V")
print(f"Temperature: {temperature:.0f} K; damping: {damping:.2f} eV")
print(f"Hamaker ratio, warm lossy/cold lossless: {thermal_ratio:.4f}")
print(f"Electron density (rough): {density*1e-6:.1e} cm^-3")
print(f"Thomas-Fermi screening length: {screening:.4f} nm")
print(f"Equal-pressure voltage, hard-wall screening: {v_screened:.3f} V")
print(f"Line width: {line_width:.0f} nm; height: {line_height:.0f} nm")
print(f"Electric force, lines/ideal faces: {electric_lines:.3f}")
print(f"Same from capacitance change: {cap_ratio:.3f}")
print(f"Van der Waals force, lines/ideal (pairwise): {vdw_lines:.3f}")
print(f"Equal-force voltage for the lines: {v_lines:.3f} V")
print(f"Work function (rough): {work_function:.1f} eV")
print(f"log10 of tunnelling probability: {-wkb/np.log(10):.1f}")
print(f"Contact potential tried: {contact:.2f} V")
print(f"Applied bias at equality, contact aiding: {v_star-contact:.3f} V")
print(f"Applied bias at equality, contact opposing: {v_star+contact:.3f} V")
print("PASS")
```

It prints:

```
Hamaker constant: 4.0e-19 J = 2.497 eV
Gap: 10.0 nm
Equal-pressure voltage, formula: 0.6923 V
Equal-pressure voltage, root search: 0.6924 V
V squared at equality: 0.4793 V^2
Electrostatic pressure there: 21.22 kPa
Van der Waals pressure: 21.22 kPa
Sum of both pressures: 42.44 kPa
Field in the gap: 0.692 MV/cm
Equal-pressure voltage at 5 nm: 0.979 V
Equal-pressure voltage at 20 nm: 0.490 V
Electrostatic pressure at 0.35 V, 10 nm: 5.42 kPa
Electrostatic pressure at 1.00 V, 10 nm: 44.27 kPa
A/(hbar omega_s), imaginary axis: 0.20820
A/(hbar omega_s), mode sum: 0.20820
Effective surface plasmon energy: 11.99 eV
Effective bulk plasmon energy: 16.96 eV
Retarded pressure, model metal: 17.69 kPa
Retarded/nonretarded pressure: 0.834
Equal-pressure voltage, retarded: 0.632 V
Temperature: 373 K; damping: 0.05 eV
Hamaker ratio, warm lossy/cold lossless: 0.9971
Electron density (rough): 8.5e+22 cm^-3
Thomas-Fermi screening length: 0.0553 nm
Equal-pressure voltage, hard-wall screening: 0.700 V
Line width: 10 nm; height: 30 nm
Electric force, lines/ideal faces: 1.164
Same from capacitance change: 1.159
Van der Waals force, lines/ideal (pairwise): 0.635
Equal-force voltage for the lines: 0.511 V
Work function (rough): 4.5 eV
log10 of tunnelling probability: -90.7
Contact potential tried: 0.10 V
Applied bias at equality, contact aiding: 0.592 V
Applied bias at equality, contact opposing: 0.792 V
PASS
```
